**Richardson extrapolation with an observed order, tested on grid energies**

For results A1, A2, A3 on steps refined by a factor r, the observed order is ln[(A1−A2)/(A2−A3)]/ln r, and the extrapolated value is A3 − (A2−A3)²/[(A1−A2)−(A2−A3)]. The program asserts the leading-order laws for the extrapolation error, the observed order and its drift on a two-term model with exponents 1.5 and 2.2. It diagonalizes the finite-difference hydrogen atom for steps from 16 to 1/32 Bohr radii and asserts agreement with the closed-form grid energy within 1e-9 eV. Coarse windows are rejected, while the two finest are accepted with observed orders 1.847 and 1.959. The tableau from the five finest grids reduces the error from 3.3e-3 eV to 7.3e-7 eV without being given an exponent. Further assertions cover a wrong fixed exponent, the sensitivity to noise, and a hidden slow term that passes the drift test although its true error exceeds three times the estimate (the printed values differ by a factor over five). For an electron in a box with a potential step, repeated doubling on grids that miss the step gives negative difference ratios, and grids with a point on the step, where the potential is set to its mean value, restore second order.

## Verification by program

```python
"""Richardson extrapolation with unknown order.
Result under test: for A(h) = A0 + a h^p + b h^q + ..., refined by a factor r,
  observed order  p_obs = ln[(A1-A2)/(A2-A3)] / ln r,
  extrapolated    T = A3 - (A2-A3)^2 / [(A1-A2)-(A2-A3)],
and for small h the drift of p_obs is proportional to the fraction of error
left in T; outside that regime a small drift does not guarantee a small error.
Symbols: A1, A2, A3 = results from coarse to fine; s = grid step / Bohr radius.
Data: finite-difference hydrogen atom and an electron in a box with a step."""
import math
import numpy as np
import sympy as sp
from mpmath import mp, mpf
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

mp.dps = 60
DRIFT_LIMIT = 0.2


def observed_order(a1, a2, a3, r=2):
    ratio = (a1 - a2) / (a2 - a3)
    return mp.log(ratio) / mp.log(r) if ratio > 0 else mp.nan


def three_point_limit(a1, a2, a3):
    d1, d2 = a1 - a2, a2 - a3
    return a3 - d2**2 / (d1 - d2)


def known_order_limit(coarse, fine, p, r=2):
    return (r**p * fine - coarse) / (r**p - 1)


def verdict(four, r=2):
    d = [four[k] - four[k + 1] for k in range(3)]
    if d[0] / d[1] <= 1 or d[1] / d[2] <= 1:
        return "no decay"  # also covers shrinking differences of alternating sign
    drift = observed_order(*four[1:], r) - observed_order(*four[:3], r)
    return "drifting" if abs(drift) > DRIFT_LIMIT else "accepted"


def lowest_level(diagonal, coupling):
    off = -coupling * np.ones(len(diagonal) - 1)
    return float(eigh_tridiagonal(diagonal, off, eigvals_only=True,
                                  select="i", select_range=(0, 0))[0])


# General laws, checked on a two-term model with non-integer exponents.
p, q, r = mpf("1.5"), mpf("2.2"), mpf(3)
a, b, limit, h0 = mpf("0.7"), mpf("-0.4"), mpf(2), mpf("1e-12")
steps = [h0 / r**k for k in range(5)]
pure = [limit + a * h**p for h in steps]
assert abs(observed_order(*pure[:3], r) - p) < mpf("1e-25")
assert abs(three_point_limit(*pure[:3]) - limit) < mpf("1e-40")
model = [limit + a * h**p + b * h**q for h in steps]
orders = [observed_order(*model[k:k + 3], r) for k in range(3)]
drifts = [orders[k + 1] - orders[k] for k in range(2)]
x, y = r**-p, r**-q
T = three_point_limit(*model[:3])
assert abs(T - known_order_limit(model[1], model[2], orders[0], r)) < mpf("1e-45")
assert abs((T - limit) / (b * h0**q * ((x - y) / (1 - x))**2) - 1) < 1e-6
eps = b * (1 - y) * h0**(q - p) / (a * (1 - x))
assert abs((orders[0] - p) / (eps * (1 - y / x) / mp.log(r)) - 1) < 1e-6
left = (T - limit) / (model[2] - limit)
assert abs(left / (-drifts[0] * mp.log(r) / ((1 - x) * (1 - y))) - 1) < 1e-6
assert abs(mp.log(drifts[0] / drifts[1]) / mp.log(r) - (q - p)) < 1e-6

# Hydrogen: SI constants, energies in eV, fixed point nucleus.
hbar, me, e = const.hbar, const.m_e, const.e
coulomb = e**2 / (4 * math.pi * const.epsilon_0)
bohr = hbar**2 / (me * coulomb)
hartree = coulomb / bohr / e
exact = -hartree / 2


def hydrogen_grid_energy(s):
    h = s * bohr
    n = max(60, int(40 / s))
    t = hbar**2 / (2 * me * h**2) / e
    radius = h * np.arange(1, n + 1)
    return lowest_level(2 * t - coulomb / radius / e, t)


s_list = [2.0**k for k in range(4, -6, -1)]
energy = [hydrogen_grid_energy(s) for s in s_list]
for s, value in zip(s_list, energy):
    assert abs(value + hartree / (1 + math.sqrt(1 + s * s))) < 1e-9
z = sp.symbols("z", positive=True)
series = sp.series(-1 / (1 + sp.sqrt(1 + z**2)), z, 0, 6).removeO()
assert sp.expand(series - (-sp.Rational(1, 2) + z**2 / 8 - z**4 / 16)) == 0

print(f"Bohr radius = {bohr*1e12:.5f} pm; hartree = {hartree:.6f} eV")
print(f"hydrogen continuum limit = {exact:.8f} eV")
print("grid energies: s = h/a0, E (eV), error (eV)")
for s, value in zip(s_list, energy):
    print(f"  {s:9.5f}  {value:14.8f}  {value-exact:12.8f}")

h_orders = [float(observed_order(*energy[k:k + 3])) for k in range(8)]
print("windows: first s, order, drift, T (eV), error left/finest error, verdict")
verdicts = []
for k in range(7):
    T = three_point_limit(*energy[k:k + 3])
    drift = h_orders[k + 1] - h_orders[k]
    fraction = (T - exact) / (energy[k + 2] - exact)
    verdicts.append(verdict(energy[k:k + 4]))
    print(f"  {s_list[k]:7.4f} {h_orders[k]:8.4f} {drift:8.4f} "
          f"{T:13.7f} {fraction:9.4f}  {verdicts[-1]}")
    if verdicts[-1] == "accepted":
        assert abs(fraction) < DRIFT_LIMIT
assert verdicts[0] == "no decay" and verdicts[2] == "drifting"
assert verdicts[-1] == "accepted"
assert h_orders[2] > 0 and abs(three_point_limit(*energy[2:5]) - exact) > 10
gap = math.log2((h_orders[6] - h_orders[5]) / (h_orders[7] - h_orders[6]))
assert abs(gap - 2) < 0.3
print(f"finest observed order = {h_orders[7]:.5f}; exponent gap q-p = {gap:.4f}")

# Tableau from the five finest grids, with and without known exponents.
columns = [energy[-5:]]
while len(columns[-1]) >= 3:
    c = columns[-1]
    columns.append([three_point_limit(*c[k:k + 3]) for k in range(len(c) - 2)])
for j, column in enumerate(columns):
    print(f"tableau column {j} (eV): " + " ".join(f"{v:.8f}" for v in column))
second_order = float(observed_order(*columns[1]))
assert abs(second_order - 4) < 0.2
errors = [abs(column[-1] - exact) for column in columns]
assert errors[0] > 10 * errors[1] > 100 * errors[2]
estimate = abs(columns[2][0] - columns[1][-1])
assert errors[2] < estimate
known = energy[-5:]
for exponent in (2, 4, 6, 8):
    known = [known_order_limit(known[k], known[k + 1], exponent)
             for k in range(len(known) - 1)]
assert abs(known[0] - exact) < errors[2]
print(f"observed order in column 1 = {second_order:.4f}")
print("last-entry errors, columns 0,1,2 (eV): "
      + " ".join(f"{v:.3e}" for v in errors))
print(f"error estimate from last two columns = {estimate:.3e} eV")
print(f"known exponents 2,4,6,8: E = {known[0]:.9f} eV, "
      f"error below 1e-8 eV: {abs(known[0]-exact) < 1e-8}")

# A wrong exponent frozen for a whole column leaves the original order.
fine = [-1 / (1 + mp.sqrt(1 + (mpf("0.01") / 2**k)**2)) for k in range(4)]
wrong = [known_order_limit(fine[k], fine[k + 1], mpf("1.9")) for k in range(3)]
right = [known_order_limit(fine[k], fine[k + 1], 2) for k in range(3)]
order_wrong, order_right = observed_order(*wrong), observed_order(*right)
assert abs(order_wrong - 2) < 0.01 and abs(order_right - 4) < 0.01
print(f"next-column order: frozen p=1.9 gives {float(order_wrong):.4f}, "
      f"p=2 gives {float(order_right):.4f}")

# Noise: worst sign pattern against the first-order bound, then real rounding.
last = energy[-3:]
d1, d2 = last[0] - last[1], last[1] - last[2]
sensitivity = 2 * (1 / abs(d1) + 1 / abs(d2)) / math.log(2)
noise = 1e-6
shifted = [last[0] + noise, last[1] - noise, last[2] + noise]
shift = abs(float(observed_order(*shifted)) - h_orders[7])
assert abs(shift / (sensitivity * noise) - 1) < 1e-3
rounded_order = float(observed_order(*[round(v, 3) for v in last]))
print(f"finest differences = {d1:.7f}, {d2:.7f} eV")
print(f"rounding to 0.001 eV: order = {rounded_order:.4f}, "
      f"first-order bound on shift = {sensitivity*5e-4:.4f}")

# A small slow term passes the drift test but spoils the error estimate.
hidden = [1 + h**2 + 1e-3 * h**0.25 for h in (1.0, 0.5, 0.25, 0.125)]
T1, T2 = three_point_limit(*hidden[:3]), three_point_limit(*hidden[1:])
hidden_orders = [float(observed_order(*hidden[k:k + 3])) for k in range(2)]
assert verdict(hidden) == "accepted" and abs(T2 - 1) > 3 * abs(T2 - T1)
print(f"hidden slow term: orders = {hidden_orders[0]:.5f}, {hidden_orders[1]:.5f}")
print(f"  true error = {abs(T2-1):.3e}, estimated error = {abs(T2-T1):.3e}")

# Box with a potential step on its left third.
length, step_height = 1e-9, 1.0


def box_grid_energy(n):
    t = hbar**2 / (2 * me * (length / n)**2) / e
    i = np.arange(1, n)
    potential = step_height * (1 + np.sign(n - 3 * i)) / 2
    return lowest_level(2 * t + potential, t)


def matching(value):
    k = math.sqrt(2 * me * value * e) / hbar
    kappa = math.sqrt(2 * me * (step_height - value) * e) / hbar
    return (k / math.tan(k * 2 * length / 3)
            + kappa / math.tanh(kappa * length / 3)) * length


top = (hbar * math.pi / (2 * length / 3))**2 / (2 * me) / e
box_exact = brentq(matching, top / 4, top * (1 - 1e-9), xtol=1e-14)
missed_n = [32 * 2**k for k in range(5)]
missed = [box_grid_energy(n) for n in missed_n]
ratios = [(missed[k] - missed[k + 1]) / (missed[k + 1] - missed[k + 2])
          for k in range(3)]
assert all(value < 0 for value in ratios)
assert all(verdict(missed[k:k + 4]) == "no decay" for k in range(2))
box_T = three_point_limit(*missed[-3:])
assert abs(box_T - box_exact) < abs(missed[-1] - box_exact)
aligned = [box_grid_energy(48 * 2**k) for k in range(5)]
aligned_orders = [float(observed_order(*aligned[k:k + 3])) for k in range(3)]
assert all(abs(value - 2) < 0.1 for value in aligned_orders)
assert verdict(aligned[-4:]) == "accepted"
assert abs(three_point_limit(*aligned[-3:]) - box_exact) < 1e-6
print(f"box: length = {length*1e9:.1f} nm, step = {step_height:.1f} eV, "
      f"matched energy = {box_exact:.8f} eV")
print("step missed by grid: intervals, E (eV), error (eV)")
for n, value in zip(missed_n, missed):
    print(f"  {n:4d}  {value:.8f}  {value-box_exact:+.8f}")
print("  difference ratios: " + " ".join(f"{v:.4f}" for v in ratios))
print(f"  T from finest three = {box_T:.8f} eV")
print("step on grid, 48 to 768 intervals, orders: "
      + " ".join(f"{v:.5f}" for v in aligned_orders))
print("no test failed")
```

Printed output:

```
Bohr radius = 52.91772 pm; hartree = 27.211386 eV
hydrogen continuum limit = -13.60569312 eV
grid energies: s = h/a0, E (eV), error (eV)
   16.00000     -1.59773563   12.00795750
    8.00000     -3.00271599   10.60297713
    4.00000     -5.31150209    8.29419103
    2.00000     -8.40878079    5.19691233
    1.00000    -11.27132523    2.33436789
    0.50000    -12.84747383    0.75821929
    0.25000    -13.39949891    0.20619421
    0.12500    -13.55295709    0.05273604
    0.06250    -13.59243220    0.01326092
    0.03125    -13.60237304    0.00332008
windows: first s, order, drift, T (eV), error left/finest error, verdict
  16.0000  -0.7166   0.2927     0.5863286    1.7111  no decay
   8.0000  -0.4239   0.5376     3.7576433    3.3411  no decay
   4.0000   0.1137   0.7472   -46.1795694  -13.9540  drifting
   2.0000   0.8609   0.6527   -14.7786402   -1.5470  drifting
   1.0000   1.5136   0.3333   -13.6970526   -0.4431  drifting
   0.5000   1.8469   0.1119   -13.6120423   -0.1204  accepted
   0.2500   1.9588   0.0307   -13.6061034   -0.0309  accepted
finest observed order = 1.98950; exponent gap q-p = 1.8677
tableau column 0 (eV): -12.84747383 -13.39949891 -13.55295709 -13.59243220 -13.60237304
tableau column 1 (eV): -13.61204230 -13.60610340 -13.60571900
tableau column 2 (eV): -13.60569239
observed order in column 1 = 3.9495
last-entry errors, columns 0,1,2 (eV): 3.320e-03 2.587e-05 7.305e-07
error estimate from last two columns = 2.660e-05 eV
known exponents 2,4,6,8: E = -13.605693123 eV, error below 1e-8 eV: True
next-column order: frozen p=1.9 gives 1.9992, p=2 gives 3.9999
finest differences = 0.0394751, 0.0099408 eV
rounding to 0.001 eV: order = 1.9635, first-order bound on shift = 0.1817
hidden slow term: orders = 1.99928, 1.99757
  true error = 5.219e-04, estimated error = 9.881e-05
box: length = 1.0 nm, step = 1.0 eV, matched energy = 0.50953357 eV
step missed by grid: intervals, E (eV), error (eV)
    32  0.50375784  -0.00577573
    64  0.51180131  +0.00226775
   128  0.50824287  -0.00129070
   256  0.51013992  +0.00060636
   512  0.50922061  -0.00031295
  difference ratios: -2.2604 -1.8758 -2.0636
  T from finest three = 0.50952069 eV
step on grid, 48 to 768 intervals, orders: 1.99540 1.99885 1.99971
no test failed
```
